# Why does one global vector miss the $^3P$ ground state of carbon, and which prefactor should I use?

## Question

I want to expand the $^3P$ ground state of the carbon atom, configuration $1s^22s^22p^2$, in explicitly correlated Gaussians. The state has $L=1$ and even parity. My basis functions are

$$|\mathbf v|^{2K+L}\,Y_{LM}(\hat{\mathbf v})\,\exp\Big(-\sum_{i,j}A_{ij}\,\mathbf r_i\cdot\mathbf r_j\Big),\qquad \mathbf v=\sum_i u_i\,\mathbf r_i ,$$

where $\mathbf v$ is the "global vector" and $K=0,1,2,\dots$ For $L=1$ their overlap with my $^3P$ reference function comes out as zero, whatever I choose for $A$, $u$ and $K$.

Why does this happen? Which prefactor should replace mine, and how is its overlap integral derived, numerical factor included? I would also like to see the formula carried through to a number.

## Answer

The zero follows from parity: for $L=1$ your functions are odd, and the state is even. An even function with $L=1$ is obtained from the cross product of two global vectors. I will prove both statements, derive the overlap of two such functions, extend it to Coulomb integrals, and evaluate the result for a two-electron model of the $2p^2$ shell.

### 1. Premises and conventions

There are $n$ electrons at $\mathbf r_1,\dots,\mathbf r_n$ and a nucleus fixed at the origin. Atomic units are used. The Hamiltonian is nonrelativistic and free of spin, so it commutes with rotations of all electrons together, with the inversion $\mathbf r_i\to-\mathbf r_i$, and with permutations. States can therefore be labelled by $L$, $M$, parity and spin. Parity $(-1)^L$ is called *natural*, and parity $(-1)^{L+1}$ *unnatural*.

A correlated Gaussian is

$$g_k=\exp(-r^TA_k\,r),\qquad r^TA_k\,r\equiv\sum_{i,j=1}^n (A_k)_{ij}\,\mathbf r_i\cdot\mathbf r_j , \tag{1}$$

with $A_k$ a real, symmetric, positive definite $n\times n$ matrix. There is no factor $1/2$ in the exponent. Since $g_k$ is built from scalar products, it is unchanged by rotations and by inversion.

Each real column $u_\mu$ of $n$ numbers defines a global vector

$$\mathbf v_\mu=\sum_{i=1}^n (u_\mu)_i\,\mathbf r_i .$$

The indices $i,j$ label electrons, $\mu,\nu$ label global vectors, and $a,b,\dots,f$ label Cartesian components. In a matrix element between $g_k$ and $g_l$, the letter $A$ without a subscript means the **sum**

$$A=A_k+A_l ,$$

which is again positive definite.

### 2. One global vector gives natural parity

Take any function $F(\mathbf v)\,g_k$ with a single global vector. Because $\mathbf v$ is linear in the positions, rotating all electrons rotates $\mathbf v$ in the same way, while $g_k$ stays fixed. Expand $F$ in spherical harmonics of the direction $\hat{\mathbf v}$. The term containing $Y_{LM}$ then has total angular momentum $L$ and projection $M$, so a function with definite $L$ and $M$ has the form

$$\phi=f(|\mathbf v|)\,Y_{LM}(\hat{\mathbf v})\,g_k . \tag{2}$$

Inversion sends $\mathbf v$ to $-\mathbf v$. It leaves $f$ and $g_k$ alone, and $Y_{LM}(-\hat{\mathbf v})=(-1)^LY_{LM}(\hat{\mathbf v})$. Hence $\phi$ has parity $(-1)^L$ for every choice of $f$, $u$ and $A_k$. Sums of such functions with the same $L$ have this parity too, and so do their antisymmetrized versions, because permutations commute with inversion.

A product of orbitals with angular momenta $\ell_i$ has parity $(-1)^{\sum_i\ell_i}$, which is even for $1s^22s^22p^2$. Now let $\psi$ be even and let $\phi$ be of the form (2) with $L=1$. The substitution $\mathbf r_i\to-\mathbf r_i$ in the overlap integral gives

$$\langle\psi|\phi\rangle=-\langle\psi|\phi\rangle=0 .$$

This is the zero you found, and enlarging the basis with more functions of the form (2) cannot remove it.

### 3. Even parity with $L=1$ calls for cross products

The three members of an $L=1$ multiplet can be combined into Cartesian components $\boldsymbol\Psi=(\Psi_x,\Psi_y,\Psi_z)$ that transform as a vector under rotations. Even parity means $\boldsymbol\Psi(-r)=\boldsymbol\Psi(r)$. Every improper orthogonal matrix is minus a rotation, so the two conditions combine into

$$\boldsymbol\Psi(Or)=\det(O)\,O\,\boldsymbol\Psi(r) \tag{3}$$

for every orthogonal $3\times3$ matrix $O$ applied to all electrons. The cross product obeys the same rule,

$$(O\mathbf v_1)\times(O\mathbf v_2)=\det(O)\,O\,(\mathbf v_1\times\mathbf v_2).$$

Thus $\mathbf W=\mathbf v_1\times\mathbf v_2$, multiplied by a Gaussian (1), has $L=1$ and even parity. Its components of definite $M$ are

$$W_0=W_z,\qquad W_{\pm1}=\mp\frac{W_x\pm iW_y}{\sqrt2}.$$

Conversely, any solution of (3) is a sum of cross products multiplied by invariant functions.

**Two electrons.** If $\mathbf r_1$ and $\mathbf r_2$ are not collinear, let $O$ be the reflection in their plane. It leaves both positions fixed, so (3) gives $\boldsymbol\Psi=-O\boldsymbol\Psi$. The components of $\boldsymbol\Psi$ in the plane therefore vanish, and $\boldsymbol\Psi=f\,\mathbf r_1\times\mathbf r_2$. The coefficient $f$ is invariant under every $O$, because $\boldsymbol\Psi$ and $\mathbf r_1\times\mathbf r_2$ transform alike.

**Three or more electrons.** Wherever $\Delta=\mathbf r_1\cdot(\mathbf r_2\times\mathbf r_3)$ is nonzero,

$$\boldsymbol\Psi=\frac{\boldsymbol\Psi\cdot\mathbf r_1}{\Delta}\,\mathbf r_2\times\mathbf r_3+\frac{\boldsymbol\Psi\cdot\mathbf r_2}{\Delta}\,\mathbf r_3\times\mathbf r_1+\frac{\boldsymbol\Psi\cdot\mathbf r_3}{\Delta}\,\mathbf r_1\times\mathbf r_2 . \tag{4}$$

To verify this, take the scalar product of both sides with each of the three independent vectors $\mathbf r_1,\mathbf r_2,\mathbf r_3$. Under $O$, each numerator and the denominator acquire the same factor $\det O$, so the coefficients are invariant.

The configurations excluded in these two arguments have measure zero. Each $\mathbf r_i\times\mathbf r_j$ is a special case of $\mathbf v_1\times\mathbf v_2$, so we take as bra and ket

$$\Phi_k=(\mathbf v_1\times\mathbf v_2)_z\,g_k,\qquad \Phi_l=(\mathbf v_3\times\mathbf v_4)_z\,g_l .$$

### 4. Gaussian moments

The overlap $\langle\Phi_k|\Phi_l\rangle$ is the integral of a polynomial of fourth degree against $\exp(-r^TA\,r)$. Collect the $x$ coordinates of all electrons in a column $x$, and likewise for $y$ and $z$. Then

$$r^TA\,r=x^TAx+y^TAy+z^TAz ,$$

and the weight factorizes into three identical $n$-dimensional Gaussians.

For any real column $h$, the shift $x=x'+\tfrac12A^{-1}h$ completes the square:

$$-x^TAx+h^Tx=-x'^TAx'+\tfrac14h^TA^{-1}h .$$

An orthogonal change of variables diagonalizes $A$, and each eigenvalue $\lambda$ contributes a factor $\sqrt{\pi/\lambda}$. Therefore

$$\int d^nx\;e^{-x^TAx+h^Tx}=\Big(\frac{\pi^n}{\det A}\Big)^{1/2}e^{h^TA^{-1}h/4}. \tag{5}$$

Define

$$S_0=\Big(\frac{\pi^n}{\det A}\Big)^{3/2},\qquad \rho_{\mu\nu}=\tfrac12\,u_\mu^TA^{-1}u_\nu=\rho_{\nu\mu}. \tag{6}$$

By (5) with $h=0$, $S_0$ is the overlap $\langle g_k|g_l\rangle$ of the plain Gaussians. Write $\overline{X}=S_0^{-1}\int d^{3n}r\,X\,e^{-r^TAr}$ for the normalized average.

Introduce four auxiliary three-vectors $\mathbf s_\mu$ and apply (5) in each Cartesian direction $a$, with $h=\sum_\mu s_{\mu a}u_\mu$. The product of the three results is

$$\overline{\exp\Big(\sum_\mu\mathbf s_\mu\cdot\mathbf v_\mu\Big)}=\exp\Big(\frac12\sum_{\mu,\nu}\rho_{\mu\nu}\,\mathbf s_\mu\cdot\mathbf s_\nu\Big). \tag{7}$$

Moments follow by comparing powers of the $s_{\mu a}$ on the two sides. At second order,

$$\overline{v_{\mu a}v_{\nu b}}=\rho_{\mu\nu}\,\delta_{ab},$$

which is the elementary contraction.

At fourth order we need the coefficient of $s_{1a}s_{2b}s_{3c}s_{4d}$. On the right of (7) it comes from one half of the square of the exponent. The exponent contains each pair $\mu<\nu$ as $\rho_{\mu\nu}\,\mathbf s_\mu\cdot\mathbf s_\nu$. Each way of splitting the four labels into two pairs occurs twice in the square, which cancels the half. The result is Wick's theorem for four factors:

$$\overline{v_{1a}v_{2b}v_{3c}v_{4d}}=\rho_{12}\rho_{34}\,\delta_{ab}\delta_{cd}+\rho_{13}\rho_{24}\,\delta_{ac}\delta_{bd}+\rho_{14}\rho_{23}\,\delta_{ad}\delta_{bc}. \tag{8}$$

### 5. The overlap

With repeated Cartesian indices summed,

$$(\mathbf v_1\times\mathbf v_2)_e=\epsilon_{eab}\,v_{1a}v_{2b},\qquad(\mathbf v_3\times\mathbf v_4)_f=\epsilon_{fcd}\,v_{3c}v_{4d}.$$

Multiply (8) by $\epsilon_{eab}\,\epsilon_{fcd}$ and take the three pairings in turn.

- The pairing (12)(34) gives $\epsilon_{eaa}\,\epsilon_{fcc}=0$, so contractions within the bra or within the ket drop out.
- The pairing (13)(24) gives $\epsilon_{eab}\,\epsilon_{fab}=2\delta_{ef}$.
- The pairing (14)(23) gives $\epsilon_{eab}\,\epsilon_{fba}=-2\delta_{ef}$.

Setting $e=f=z$ and restoring the factor $S_0$, we obtain

$$\boxed{\;\langle\Phi_k|\Phi_l\rangle=2S_0D,\qquad D=\rho_{13}\rho_{24}-\rho_{14}\rho_{23}\;} \tag{9}$$

This holds for any real columns $u_1,\dots,u_4$ and any Gaussians of the form (1), with $A=A_k+A_l$ in (6).

Because of the factor $\delta_{ef}$, different Cartesian components are orthogonal and equal components all give the value (9). The components $W_0,W_{\pm1}$ are a unitary combination of the Cartesian ones, so the overlap between projections $M$ and $M'$ is $2S_0D\,\delta_{MM'}$.

### 6. Consequences

**Parallel columns.** If $u_2=\kappa u_1$, then $\rho_{23}=\kappa\rho_{13}$ and $\rho_{24}=\kappa\rho_{14}$. Hence

$$D=\kappa(\rho_{13}\rho_{14}-\rho_{14}\rho_{13})=0$$

for every ket. In this case $\mathbf v_2=\kappa\mathbf v_1$, and the function $\Phi_k$ itself vanishes.

**The norm.** Put $u_3=u_1$, $u_4=u_2$ and $A=2A_k$ in (9):

$$\langle\Phi_k|\Phi_k\rangle=2S_0\,(\rho_{11}\rho_{22}-\rho_{12}^2). \tag{10}$$

Since $A^{-1}$ is positive definite, $\rho_{\mu\nu}$ is an inner product of the columns $u_\mu$ and $u_\nu$. By the Cauchy–Schwarz inequality, (10) is positive if and only if $u_1$ and $u_2$ are linearly independent. This requires $n\ge2$.

**Freedom in the columns.** Replace $u_1$ and $u_2$ by $m_{11}u_1+m_{12}u_2$ and $m_{21}u_1+m_{22}u_2$. The cross product is multiplied by $m_{11}m_{22}-m_{12}m_{21}$. Up to normalization, the prefactor is therefore fixed by the plane that the two columns span. They may be chosen orthonormal without loss of generality, which excludes the parallel case.

**Antisymmetry.** Let $P$ be an $n\times n$ permutation matrix and $(\hat P\Phi)(r)=\Phi(Pr)$. Substitution shows that $\hat P\Phi_l$ has the same form as $\Phi_l$, with

$$A_l\to P^TA_lP,\qquad u_3\to P^Tu_3,\qquad u_4\to P^Tu_4 .$$

The antisymmetrizer $\mathcal A=(n!)^{-1}\sum_P\operatorname{sgn}(P)\,\hat P$, acting on space and spin, is a Hermitian projector. For a spin function $\chi$ it follows that

$$\langle\mathcal A\,\Phi_k\chi|\mathcal A\,\Phi_l\chi\rangle=\frac1{n!}\sum_P\operatorname{sgn}(P)\,\langle\chi|\hat P\chi\rangle\,\langle\Phi_k|\hat P\Phi_l\rangle .$$

Every spatial factor in this sum is given by (9). With $n=6$, this is the overlap you need for carbon.

### 7. Coulomb integrals from the same formula

Each distance in the Hamiltonian is the length of a vector $\mathbf q=\sum_iw_i\mathbf r_i$. For an electron–nucleus distance, the column $w$ has a single entry $1$. For an electron–electron distance it has one entry $1$ and one entry $-1$. In the representation

$$\frac1{|\mathbf q|}=\frac2{\sqrt\pi}\int_0^\infty dt\;e^{-t^2|\mathbf q|^2},$$

the integrand changes $A$ into $A+t^2ww^T$. The combined integral converges absolutely, so we may integrate over the positions first and use (9) with this new matrix.

Define

$$\gamma=w^TA^{-1}w,\qquad\sigma_\mu=\frac{u_\mu^TA^{-1}w}{\sqrt{2\gamma}},\qquad\tau^2=\frac{\gamma t^2}{1+\gamma t^2}.$$

The matrix determinant lemma and the Sherman–Morrison formula give

$$\det(A+t^2ww^T)=(1+\gamma t^2)\det A,$$

$$(A+t^2ww^T)^{-1}=A^{-1}-\frac{\tau^2}{\gamma}\,A^{-1}ww^TA^{-1}.$$

Consequently $S_0\to S_0(1+\gamma t^2)^{-3/2}$ and $\rho_{\mu\nu}\to\rho_{\mu\nu}-\tau^2\sigma_\mu\sigma_\nu$. In $D$, the two terms $\tau^4\sigma_1\sigma_2\sigma_3\sigma_4$ cancel, leaving $D\to D-\tau^2Q$ with

$$Q=\sigma_1\sigma_3\rho_{24}+\sigma_2\sigma_4\rho_{13}-\sigma_1\sigma_4\rho_{23}-\sigma_2\sigma_3\rho_{14}.$$

Finally, $d\tau=\sqrt\gamma\,(1+\gamma t^2)^{-3/2}dt$, and $\tau$ runs from $0$ to $1$. Hence

$$\Big\langle\Phi_k\Big|\frac1{|\mathbf q|}\Big|\Phi_l\Big\rangle=\frac{4S_0}{\sqrt{\pi\gamma}}\int_0^1(D-\tau^2Q)\,d\tau=\frac{4S_0}{\sqrt{\pi\gamma}}\Big(D-\frac Q3\Big). \tag{11}$$

### 8. Illustration: the $2p^2\;{}^3P$ shell of carbon

Replace the nucleus and the four $1s^22s^2$ electrons by a point charge with the assumed value $Z$ = 3. The remaining two electrons have the Hamiltonian

$$H=-\tfrac12\big(\nabla_1^2+\nabla_2^2\big)-\frac Z{r_1}-\frac Z{r_2}+\frac1{r_{12}} .$$

All numbers below belong to this model of the valence shell.

**Overlap.** For $n=2$, two independent columns span the whole space, so we may take $u_1=u_3=(1,0)^T$ and $u_2=u_4=(0,1)^T$. The prefactor is $W_z=x_1y_2-y_1x_2$. Then $D=\det(\tfrac12A^{-1})=1/(4\det A)$, and (9) becomes

$$S_{kl}\equiv\langle\Phi_k|\Phi_l\rangle=\frac{\pi^3}{2(\det A)^{5/2}}. \tag{12}$$

**Coulomb terms.** Here $D-Q$ is the determinant of the $2\times2$ matrix $\tfrac12(A^{-1}-A^{-1}ww^TA^{-1}/\gamma)$. This matrix annihilates $w$, so its determinant is zero and $Q=D$. Equation (11) reduces to

$$\Big\langle\Phi_k\Big|\frac1{|\mathbf q|}\Big|\Phi_l\Big\rangle=\frac{4}{3\sqrt{\pi\gamma}}\,S_{kl}. \tag{13}$$

**Kinetic term.** The prefactor is linear in each coordinate, so its Laplacian vanishes. Differentiating (1) gives

$$\nabla_ig_l=-2(A_lr)_i\,g_l,\qquad\sum_i\nabla_i^2g_l=\big(4\,r^TA_l^2r-6\operatorname{tr}A_l\big)g_l .$$

For the cross term, $\sum_i(A_lr)_i\cdot\nabla_iW_z=(\operatorname{tr}A_l)\,W_z$, because the off-diagonal entries of $A_l$ multiply $\mathbf r_1\times\mathbf r_1$ or $\mathbf r_2\times\mathbf r_2$. Together these yield

$$-\tfrac12\sum_i\nabla_i^2\,\Phi_l=\big(5\operatorname{tr}A_l-2\,r^TA_l^2r\big)\Phi_l .$$

A factor $r^TCr$ in the overlap integral, with $C$ symmetric, is generated by replacing $A$ with $A+\varepsilon C$ and taking $-\partial/\partial\varepsilon$ at $\varepsilon=0$. By (12) and Jacobi's formula for the derivative of a determinant, the result is $\tfrac52\operatorname{tr}(A^{-1}C)\,S_{kl}$. With $C=A_l^2$ and $A-A_l=A_k$, the kinetic matrix element is

$$T_{kl}=5\big[\operatorname{tr}A_l-\operatorname{tr}(A^{-1}A_l^2)\big]S_{kl}=5\operatorname{tr}(A^{-1}A_kA_l)\,S_{kl}. \tag{14}$$

**Trial function.** Take

$$\Phi=(x_1y_2-y_1x_2)\,\exp\big[-\alpha(r_1^2+r_2^2)-\beta\,r_{12}^2\big].$$

The exponential is symmetric under exchange and the prefactor is antisymmetric. Multiplied by a triplet spin function, $\Phi$ is therefore an antisymmetric $^3P$ function of even parity. For $\beta=0$ it is the determinant of a $p_x$ and a $p_y$ Gaussian orbital.

Its matrix has diagonal entries $\alpha+\beta$ and off-diagonal entries $-\beta$. The eigenvalues are $\alpha$ and $\alpha+2\beta$, with eigenvectors along $(1,1)^T$ and $(1,-1)^T$. All positive definite choices are covered by

$$\alpha=\eta\,\xi^2,\qquad\alpha+2\beta=\eta\,(1-\xi^2),\qquad\eta>0,\quad0<\xi<1 .$$

In an expectation value, $A$ is twice this matrix, and (14) gives the kinetic energy $\tfrac52\eta$. For each electron–nucleus distance $1/\gamma=4\eta\,\xi^2(1-\xi^2)$, and for $r_{12}$ we have $1/\gamma=\eta\,(1-\xi^2)$. Inserting these in (13), the energy is

$$E=\tfrac52\,\eta-B\sqrt\eta,\qquad B=\frac4{3\sqrt\pi}\sqrt{1-\xi^2}\;(4Z\xi-1). \tag{15}$$

Negative energies require $B>0$, that is, $\xi>1/(4Z)$. The minimum over $\eta$ then lies at $\sqrt\eta=B/5$, where

$$E=-\frac{B^2}{10}=-\frac8{45\pi}\,(1-\xi^2)(4Z\xi-1)^2. \tag{16}$$

This expression vanishes at both ends of the interval $1/(4Z)<\xi<1$ and is negative inside. Setting its derivative to zero in the interior gives $8Z\xi^2-\xi-4Z=0$. The single positive root is therefore the minimum:

$$\xi_*=\frac{1+\sqrt{1+128Z^2}}{16Z}. \tag{17}$$

The uncorrelated function, $\beta=0$, corresponds to $\xi=1/\sqrt2$. At the optimum, the quadratic equation gives instead

$$\beta=\tfrac12\eta\,(1-2\xi_*^2)=-\frac{\eta\,\xi_*}{8Z}<0 .$$

The optimal factor $e^{-\beta r_{12}^2}$ thus shifts weight toward larger electron separations, while $\xi_*<1$ keeps the function normalizable.

**Numbers.** The table lists both functions in atomic units, each with its optimal $\eta$.

| Quantity | Uncorrelated | Correlated |
|---|---|---|
| $\xi$ | 0.7071 | 0.7282 |
| $\alpha$ | 0.3171 | 0.3377 |
| $\beta$ | 0 | -0.0193 |
| $S_0$ | 121.60 | 120.80 |
| $\rho_{11}=\rho_{22}$ | 0.7885 | 0.7882 |
| $\rho_{12}$ | 0 | -0.0478 |
| $\langle\Phi\vert\Phi\rangle$ from (10) | 151.20 | 149.54 |
| Kinetic energy | 1.5853 | 1.5917 |
| Attraction to the core | -3.5942 | -3.5948 |
| Electron repulsion | 0.4236 | 0.4114 |
| Total energy $E$ | -1.5853 | -1.5917 |

For the overlap between the two functions, $A$ is the sum of their two matrices. Equation (6) gives $S_0$ = 121.03, $\rho_{13}=\rho_{24}$ = 0.7876 and $\rho_{14}=\rho_{23}$ = -0.0239. Equation (9) then gives $S_{kl}$ = 150.02, which becomes 0.9977 after both functions are normalized.

By the Rayleigh–Ritz principle, both total energies are upper bounds to the lowest even-parity $^3P$ level of the model. Relative to the uncorrelated Gaussian, the correlated one reduces the electron repulsion by 0.0122 hartree and lowers the total energy by 0.0064 hartree, or 0.175 eV.